# Neutral fraction of dangling bonds with negative effective U: verification in Python

```python
# Result under test: a dangling bond with levels e1 (+/0) and e2 (0/-),
# U = e2 - e1, has at mu = (e1 + e2)/2 the neutral fraction
#     f0 = 1 / (1 + exp(-U / (2 k T))),
# and, with mu shifted by d from the midpoint,
#     f0 = 1 / (1 + exp(-U / (2 k T)) * cosh(d / (k T))).
# mu: Fermi level; k: Boltzmann constant; T: temperature.
# Energies are in eV. D+, D0, D- hold 0, 1, 2 electrons.
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.special import gammaln

K_B = const.k / const.e


def neutral_formula(U, T, d=0.0):
    return 1 / (1 + np.exp(-U / (2 * K_B * T)) * np.cosh(d / (K_B * T)))


def fractions_by_states(U, midpoint, mu, T):
    """Fractions of D+, D0, D- from a sum over the four electron states."""
    e1 = midpoint - U / 2
    weight = np.zeros(3)
    for up, down in product((0, 1), repeat=2):
        n = up + down
        energy = e1 * n + U * up * down
        weight[n] += np.exp(-(energy - mu * n) / (K_B * T))
    return weight / weight.sum()


U, T, midpoint = -0.20, 300.0, 0.56
kT = K_B * T
e1, e2 = midpoint - U / 2, midpoint + U / 2
f_plus, f_zero, f_minus = fractions_by_states(U, midpoint, midpoint, T)
f0 = neutral_formula(U, T)

# Main result, charge balance, and the claim of about two percent
assert abs(f_zero - f0) < 1e-12
assert abs(f_plus - f_minus) < 1e-12
assert 0.015 < f_zero < 0.025

# Detuned formula for both signs of U, and the maximum at the midpoint
for test_U in (-0.20, 0.15):
    for d in (-0.13, -0.04, 0.07, 0.20):
        direct = fractions_by_states(test_U, midpoint, midpoint + d, T)[1]
        assert abs(direct - neutral_formula(test_U, T, d)) < 1e-12
scan = np.linspace(-0.3, 0.3, 601)
scan_f0 = [fractions_by_states(U, midpoint, midpoint + d, T)[1] for d in scan]
assert abs(scan[np.argmax(scan_f0)]) < 1e-9

# U = 0: two independent spin orbitals, each filled by the Fermi function
for d in (0.0, 0.03):
    fermi = 1 / (np.exp(-d / kT) + 1)
    assert abs(2 * fermi * (1 - fermi) - neutral_formula(0.0, T, d)) < 1e-12

# Most probable composition of a neutral collection, by counting arrangements
sites = 200000
n_neutral = np.arange(0, sites + 1, 2)
n_pairs = (sites - n_neutral) / 2
log_count = (gammaln(sites + 1) - gammaln(n_neutral + 1)
             - 2 * gammaln(n_pairs + 1) + n_neutral * np.log(2))
log_probability = log_count - U * n_pairs / kT
f0_counting = n_neutral[np.argmax(log_probability)] / sites
# The even-number grid and finite collection allow a few sites of error
assert abs(f0_counting - f0) < 4 / sites

# Electron-vibration model: repulsion Uc > 0, linear coupling to one mode
Uc, relaxation, quantum = 0.40, 0.30, 0.030
coupling = np.sqrt(relaxation * quantum)
size = 180
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
orbital = midpoint - Uc / 2
spectra = []
for n in range(3):
    H = quantum * np.diag(np.arange(size)) + coupling * (n - 1) * (lower + lower.T)
    spectra.append(np.linalg.eigvalsh(H) + orbital * n + Uc * (n == 2))
ground = [s[0] for s in spectra]
U_model = ground[2] + ground[0] - 2 * ground[1]
mu_model = (ground[2] - ground[0]) / 2
weights = np.array([g * np.exp(-(s - n * mu_model - ground[0]) / kT).sum()
                    for n, (g, s) in enumerate(zip((1, 2, 1), spectra))])
f0_model = weights[1] / weights.sum()
assert abs(U_model - (Uc - 2 * relaxation)) < 1e-8
assert abs(f0_model - neutral_formula(Uc - 2 * relaxation, T)) < 1e-7

# Activation energy of the ratio neutral/charged, from the state sum
temps = (280.0, 320.0)
log_odds = []
for temp in temps:
    p = fractions_by_states(U, midpoint, midpoint, temp)
    log_odds.append(np.log(p[1] / (p[0] + p[2])))
activation = -(log_odds[1] - log_odds[0]) / (
    1 / (K_B * temps[1]) - 1 / (K_B * temps[0]))
assert abs(activation - abs(U) / 2) < 1e-9

# Omitting the spin factor
x = np.exp(U / (2 * kT))
f0_no_spin = x / (2 + x)

# Interface example and positive-U comparison
density = 1e12                    # sites per cm2, rough typical value
U_positive = 0.60                 # eV, rough value for the Pb centre
f_positive = fractions_by_states(U_positive, midpoint, midpoint, T)[1]

# Gaussian spreads of U and of the midpoint energy
spread = 0.05
z = np.linspace(-8, 8, 4001)
gauss = np.exp(-z**2 / 2)
gauss /= gauss.sum()
f0_U_spread = np.sum(gauss * neutral_formula(U + spread * z, T))
f0_mid_spread = np.sum(gauss * neutral_formula(U, T, spread * z))
assert f0_U_spread > f0 > f0_mid_spread

# Two neighbouring sites with Coulomb energy V * charge1 * charge2
spacing_nm = 1e7 / np.sqrt(density)
eps_mean = (11.7 + 3.9) / 2       # rough Si and SiO2 static values
V = const.e / (4 * np.pi * const.epsilon_0 * eps_mean * spacing_nm * 1e-9)
total = neutral_sum = 0.0
for a, b, c, d in product((0, 1), repeat=4):
    n1, n2 = a + b, c + d
    energy = ((e1 - midpoint) * (n1 + n2) + U * (a * b + c * d)
              + V * (1 - n1) * (1 - n2))
    w = np.exp(-energy / kT)
    total += w
    neutral_sum += w * ((n1 == 1) + (n2 == 1)) / 2
f0_coulomb = neutral_sum / total
assert f0_coulomb < f0

# Three vibrations softer in D0, U held as a difference of static energies
softening = 0.10
vib_ratio = (np.sinh(quantum / (2 * kT))
             / np.sinh((1 - softening) * quantum / (2 * kT)))**3
f0_soft = x * vib_ratio / (1 + x * vib_ratio)

# Operation at higher temperature
T_hot = 400.0
f0_hot = fractions_by_states(U, midpoint, midpoint, T_hot)[1]

# Capture time at midgap: rough cross-section, speed and carrier density
cross_section, speed, carriers = 1e-15, 1e7, 1e10
barrier = 0.30
capture_time = 1 / (cross_section * speed * carriers)
slow_time = capture_time * np.exp(barrier / kT)

print(f"Effective U: {U:.2f} eV")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT:.6f} eV")
print(f"Midpoint above valence band edge: {midpoint:.2f} eV")
print(f"(+/0) level above valence band edge: {e1:.2f} eV")
print(f"(0/-) level above valence band edge: {e2:.2f} eV")
print(f"|U|/(2kT): {abs(U) / (2 * kT):.4f} (no unit)")
print(f"exp(U/(2kT)): {x:.5f} (no unit)")
print(f"exp(-U/(2kT)): {1 / x:.2f} (no unit)")
print(f"D+ fraction: {100 * f_plus:.2f} percent")
print(f"D0 fraction, state sum: {100 * f_zero:.3f} percent")
print(f"D- fraction: {100 * f_minus:.2f} percent")
print(f"D0 fraction, formula: {100 * f0:.3f} percent")
print(f"Sites in counting test: {sites} sites")
print(f"D0 fraction, counting: {100 * f0_counting:.3f} percent")
print(f"D0 fraction without spin factor: {100 * f0_no_spin:.3f} percent")
print(f"Activation energy of D0/(D+ + D-): {activation:.4f} eV")
print(f"Vibration model, repulsion Uc: {Uc:.2f} eV")
print(f"Vibration model, relaxation P: {relaxation:.2f} eV")
print(f"Vibration model, quantum: {quantum:.3f} eV")
print(f"Vibration model, U by diagonalization: {U_model:.4f} eV")
print(f"Vibration model, D0 fraction: {100 * f0_model:.3f} percent")
print(f"Site density (rough): {density:.1e} per cm2")
print(f"Unpaired-spin density: {density * f_zero:.3e} per cm2")
print(f"Positive U for comparison (rough): {U_positive:.2f} eV")
print(f"D0 fraction at positive U: {100 * f_positive:.4f} percent")
print(f"Standard deviation for each spread: {spread:.2f} eV")
print(f"D0 fraction with spread of U: {100 * f0_U_spread:.2f} percent")
print(f"D0 fraction with spread of midpoint: {100 * f0_mid_spread:.2f} percent")
print(f"Site spacing on a square grid: {spacing_nm:.1f} nm")
print(f"Mean relative permittivity (rough): {eps_mean:.1f} (no unit)")
print(f"Coulomb energy at grid spacing: {V:.4f} eV")
print(f"D0 fraction with one neighbour: {100 * f0_coulomb:.2f} percent")
print(f"Frequency reduction of three D0 vibrations: {100 * softening:.0f} percent")
print(f"Vibrational weight ratio: {vib_ratio:.3f} (no unit)")
print(f"D0 fraction with softening: {100 * f0_soft:.2f} percent")
print(f"Higher temperature: {T_hot:.0f} K")
print(f"D0 fraction at higher temperature: {100 * f0_hot:.2f} percent")
print(f"Capture cross-section (rough): {cross_section:.0e} cm2")
print(f"Carrier thermal speed (rough): {speed:.0e} cm/s")
print(f"Midgap carrier density (rough): {carriers:.0e} per cm3")
print(f"Capture time without barrier: {capture_time:.3f} s")
print(f"Chosen capture barrier: {barrier:.2f} eV")
print(f"Capture time with barrier: {slow_time:.2e} s")
print("PASS")
```

It prints:

```
Effective U: -0.20 eV
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Midpoint above valence band edge: 0.56 eV
(+/0) level above valence band edge: 0.66 eV
(0/-) level above valence band edge: 0.46 eV
|U|/(2kT): 3.8682 (no unit)
exp(U/(2kT)): 0.02090 (no unit)
exp(-U/(2kT)): 47.85 (no unit)
D+ fraction: 48.98 percent
D0 fraction, state sum: 2.047 percent
D- fraction: 48.98 percent
D0 fraction, formula: 2.047 percent
Sites in counting test: 200000 sites
D0 fraction, counting: 2.047 percent
D0 fraction without spin factor: 1.034 percent
Activation energy of D0/(D+ + D-): 0.1000 eV
Vibration model, repulsion Uc: 0.40 eV
Vibration model, relaxation P: 0.30 eV
Vibration model, quantum: 0.030 eV
Vibration model, U by diagonalization: -0.2000 eV
Vibration model, D0 fraction: 2.047 percent
Site density (rough): 1.0e+12 per cm2
Unpaired-spin density: 2.047e+10 per cm2
Positive U for comparison (rough): 0.60 eV
D0 fraction at positive U: 99.9991 percent
Standard deviation for each spread: 0.05 eV
D0 fraction with spread of U: 3.10 percent
D0 fraction with spread of midpoint: 1.07 percent
Site spacing on a square grid: 10.0 nm
Mean relative permittivity (rough): 7.8 (no unit)
Coulomb energy at grid spacing: 0.0185 eV
D0 fraction with one neighbour: 1.63 percent
Frequency reduction of three D0 vibrations: 10 percent
Vibrational weight ratio: 1.415 (no unit)
D0 fraction with softening: 2.87 percent
Higher temperature: 400 K
D0 fraction at higher temperature: 5.21 percent
Capture cross-section (rough): 1e-15 cm2
Carrier thermal speed (rough): 1e+07 cm/s
Midgap carrier density (rough): 1e+10 per cm3
Capture time without barrier: 0.010 s
Chosen capture barrier: 0.30 eV
Capture time with barrier: 1.10e+03 s
PASS
```
